# Why DFT+U leaves the self-interaction energy of hydrogen uncorrected

Suppose a reaction energy is to be computed in the local spin-density approximation (LSDA), and one of the products is a free hydrogen atom. LSDA places the energy of this atom about 0.58 eV too high, and since there is only one electron, the fault must lie in the electron's interaction with itself. Does adding a Hubbard U to the 1s orbital repair the energy of this atom? The atom can be worked through completely, and the answer is no: with a suitably chosen projector the energy does not move at all, although the orbital eigenvalue moves by several electronvolts.

## The atom without U

The nucleus is a fixed point charge, relativity is neglected, and the single electron has spin up. Let $h$ be the kinetic energy plus the attraction of the nucleus. The exact energy is the lowest eigenvalue of $h$, $E_{\rm exact}=-\tfrac12$ hartree $=-13.6057$ eV.

For a normalised orbital $\psi$ the LSDA energy is

$$E_{\rm LSDA}=\langle\psi|h|\psi\rangle+E_{\rm H}+E_{\rm xc},$$

where $E_{\rm H}$ is the Hartree energy, the classical repulsion of the density $|\psi|^2$ with itself, and $E_{\rm xc}$ is the exchange-correlation energy (here Slater exchange with the VWN5 fit of the correlation energy; the RPA fit that some codes also call VWN gives an error of only about 0.10 eV for this atom, so the numbers below refer to VWN5). One electron does not repel itself, so the exact functional has $E_{\rm H}+E_{\rm xc}=0$. In LSDA the cancellation is incomplete. Let $\phi$ be the self-consistent LSDA orbital. Subtracting $E_{\rm exact}$ splits the error into two parts:

$$E_{\rm LSDA}-E_{\rm exact}=\big(\langle\phi|h|\phi\rangle-E_{\rm exact}\big)+\big(E_{\rm H}+E_{\rm xc}\big).$$

The second bracket is the spurious self-energy, $8.1192-7.5667=0.5525$ eV. The first is the cost of the orbital being distorted by a spurious potential, 0.0279 eV. Their sum is 0.5804 eV, which takes the total energy from $-13.6057$ to $-13.0253$ eV.

The occupied eigenvalue is much further off: $\varepsilon_{\rm LSDA}=-7.3192$ eV, whereas the exact value is again $-13.6057$ eV.

## What the Hubbard term adds

Choose a fixed, normalised orbital $p$, the projector, and let $n_\sigma=\langle p|\rho_\sigma|p\rangle$ be its occupation by electrons of spin $\sigma$, with $\rho_\sigma$ the one-particle density operator. The variant treated here is the fully localised form with one effective parameter $U>0$. It adds a pair energy and subtracts an estimate of what LSDA already contains, the double-counting term:

$$E_U=U n_\uparrow n_\downarrow-\frac U2N(N-1),\qquad N=n_\uparrow+n_\downarrow .$$

Insert $N^2=n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow$:

$$E_U=U n_\uparrow n_\downarrow-\frac U2\left(n_\uparrow^2+n_\downarrow^2\right)-U n_\uparrow n_\downarrow+\frac U2\left(n_\uparrow+n_\downarrow\right).$$

The products $n_\uparrow n_\downarrow$ cancel, leaving

$$E_U=\frac U2\sum_\sigma n_\sigma(1-n_\sigma).$$

The first form shows where the misconception comes from. The pair energy $Un_\uparrow n_\downarrow$ contains no interaction of an electron with itself, so adding it looks like replacing a faulty interaction by a clean one. But the subtracted term is equally clean at integer $N$, because $N(N-1)/2$ counts pairs of different electrons. For $n_\uparrow=1$, $n_\downarrow=0$ both terms are zero. The 0.5525 eV that LSDA actually contains is never subtracted.

To find the potential, vary the occupations:

$$\delta E_U=\frac U2\sum_\sigma(1-2n_\sigma)\,\delta n_\sigma,\qquad \delta n_\sigma=\langle p|\delta\rho_\sigma|p\rangle .$$

An electron of spin $\sigma$ therefore feels the additional operator

$$v_\sigma=U\left(\tfrac12-n_\sigma\right)|p\rangle\langle p|.$$

## The counter-example

Take the matched projector $p=\phi$, held fixed from now on. If the electron occupies $\phi$, then $n_\uparrow=1$, $n_\downarrow=0$ and $E_U=0$. The spin-up potential is $v_\uparrow=-\tfrac U2|\phi\rangle\langle\phi|$, and since $\phi$ is an eigenfunction of the LSDA Hamiltonian $H_{\rm LSDA}$,

$$(H_{\rm LSDA}+v_\uparrow)\,\phi=\left(\varepsilon_{\rm LSDA}-\frac U2\right)\phi .$$

The other spin-up eigenfunctions are orthogonal to $\phi$ and do not feel $v_\uparrow$, so $\phi$ remains the lowest orbital. The density is the same as before, hence $H_{\rm LSDA}$ is the same, and the solution is self-consistent. The eigenvalue has dropped by $U/2$ and the energy has not changed.

Self-consistent calculations started from a different orbital, $e^{-r}$ with $r$ in bohr, return to this solution. For $U=4$ eV the eigenvalue goes from $-7.3192$ to $-9.3192$ eV, while the energy change is zero to the printed $10^{-5}$ eV.

One can even choose $U$ so that the eigenvalue becomes right. This requires $\varepsilon_{\rm LSDA}-U/2=E_{\rm exact}$, or

$$U^*=2(\varepsilon_{\rm LSDA}-E_{\rm exact})=2(-7.3192+13.6057)\ {\rm eV}=12.573\ {\rm eV}.$$

The eigenvalue is then $-13.6057$ eV, but the total energy is still 0.5804 eV too high. The ionisation energy is 13.61 eV if read from the eigenvalue and 13.03 eV if computed as a difference of total energies. A good eigenvalue is thus no evidence of a corrected energy.

## How the eigenvalue can move while the energy stays

Let the atom hold a fraction $f$ of an electron, $\rho_\uparrow=f|\psi\rangle\langle\psi|$, with $\psi$ optimised for each $f$. With $H$ the self-consistent Hamiltonian, including $v_\uparrow$ when $U$ is present, a small change of the energy is $\delta E={\rm Tr}(H\,\delta\rho_\uparrow)$. Since $H\psi=\varepsilon\psi$,

$$\delta E=\varepsilon\,\delta f+f\varepsilon\,\delta\langle\psi|\psi\rangle=\varepsilon\,\delta f,$$

because the norm of $\psi$ is fixed. This is Janak's theorem, $dE/df=\varepsilon(f)$. With $E(0)=0$ it gives

$$E(1)=\int_0^1\varepsilon(f)\,df .$$

The eigenvalue at $f=1$ is the slope of the curve at its end; the energy of the atom is the height of that end. With the matched projector, $E_U$ vanishes at $f=0$ and at $f=1$, so it reshapes the curve between two pinned points. The numbers show this: for $U=4$ eV the slope at $f=1$ changes from $-7.319$ to $-9.319$ eV, yet the integral is $-13.025$ eV with and without $U$.

At $f=\tfrac12$ the curve is raised. Write $w=|\langle p|\psi\rangle|^2$, so that $n_\uparrow=w/2$ and

$$E_U=\frac U2\,\frac w2\left(1-\frac w2\right)=\frac U8\left[1-(1-w)^2\right].$$

The orbital at half occupation differs from $\phi$, but the mismatch $1-w$ enters only squared. The orbital that is optimal at $f=\tfrac12$ without $U$ is an allowed trial state, so the minimised energy rises by at most its $E_U$, which cannot exceed $U/8$. The computed rise is 0.4999 eV, just below this limit of 0.5 eV.

This reshaping is what $U$ really offers. The exact energy is a straight line between integer electron numbers. The LSDA curve lies 1.3607 eV below its own chord at $f=\tfrac12$, and $U=4$ eV reduces this to 0.8608 eV. No single $U$ makes the curve straight, however. The rise at the midpoint cannot exceed $U/8$, so reaching the chord there needs at least $8\times1.3607=10.9$ eV. (Matching the slope at $f=1$ to the slope of the chord, $-13.0253$ eV, needs $2(-7.3192+13.0253)=11.4$ eV.) Such a large $U$ spoils the slope at the other end. As $f\to0$ the Hartree and exchange-correlation potentials vanish and $n_\uparrow\to0$, so the slope there is the lowest eigenvalue of $h+\tfrac U2|\phi\rangle\langle\phi|$; a straight line needs it to equal $-13.0253$ eV. The added operator is non-negative, so the orbital would need $\langle\psi|h|\psi\rangle\le-13.0253$ eV. All other levels of $h$ lie at $-\tfrac18$ hartree $=-3.40$ eV or higher, so the exact 1s orbital must have a weight $a\ge(13.03-3.40)/(13.61-3.40)=0.943$ in $\psi$. Its weight in $\phi$ is 0.9976 (computed below), hence $|\langle\phi|\psi\rangle|\ge\sqrt{0.9976\,a}-\sqrt{0.0024\,(1-a)}\ge0.958$. For $U\ge10.9$ eV the Hubbard term then adds more than 4.9 eV to an $\langle\psi|h|\psi\rangle$ that is at least $-13.61$ eV, giving a value above $-8.8$ eV. The slope $-13.0253$ eV therefore cannot be reached. Even a perfectly straight line would end at the uncorrected LSDA energy.

## The general statement

The matched projector is a special choice, and practical calculations use others, often several orbitals at once. Let $p_m$ be fixed orthonormal projectors, and let $n^\sigma_{mm'}=\langle p_m|\rho_\sigma|p_{m'}\rangle$ be the occupation matrix. The same variant of the functional then reads

$$E_U=\frac U2\sum_\sigma{\rm Tr}\left[n^\sigma(1-n^\sigma)\right].$$

**Statement.** For fixed nuclei, electron number and projectors, and $U>0$, the minimum of $E_{\rm LSDA}+E_U$ is never below the minimum of $E_{\rm LSDA}$. For one electron in an orbital $\psi$,

$$E_U=\frac U2\,w(1-w),\qquad w=\sum_m|\langle p_m|\psi\rangle|^2,$$

which is zero if and only if $\psi$ lies entirely inside or entirely outside the space spanned by the projectors.

**Proof.** No orbital can hold less than zero or more than one electron of a given spin, so the eigenvalues $\lambda$ of $n^\sigma$ lie between 0 and 1. The trace is the sum of all $\lambda(1-\lambda)$, none of which is negative, so $E_U\ge0$. For every admissible state, therefore,

$$E_{\rm LSDA}+E_U\ \ge\ E_{\rm LSDA}\ \ge\ \min E_{\rm LSDA},$$

and this also holds for the state that minimises the left-hand side.

For one electron, $n_{mm'}=\langle p_m|\psi\rangle\langle\psi|p_{m'}\rangle$. Its trace is $w$. Its square is

$$(n^2)_{mm'}=\langle p_m|\psi\rangle\Big(\sum_k\langle\psi|p_k\rangle\langle p_k|\psi\rangle\Big)\langle\psi|p_{m'}\rangle=w\,n_{mm'},$$

so ${\rm Tr}(n-n^2)=w-w^2$. This vanishes only for $w=0$ or $w=1$, which completes the proof.

There is also an upper limit. The LSDA orbital $\phi$ is an allowed trial state, and with $n_0$ denoting its value of $w$, the minimum rises by at most $\tfrac U2n_0(1-n_0)$.

For the matched projector $n_0=1$, so the rise is zero and the solution found above is indeed a minimum. For hydrogen in LSDA the consequence is plain: the energy is already too high, and no choice of fixed orthonormal projectors with $U>0$ can lower it. The condition matters: with unnormalised, mutually overlapping or dual (Mulliken-type) projectors an occupation can exceed 1, and $E_U$ can then be negative.

## Projectors that do not match

Take $U=4$ eV and the single projector $e^{-\zeta r}$. The choice $\zeta=1$ is the exact hydrogen orbital. Its overlap with the LSDA orbital is $n_0=0.9976$, and the energy rises by 0.0039 eV, in the wrong direction and tiny beside the error of 0.58 eV. For $\zeta=0.7$, $n_0=0.9348$ and the upper limit is $2\times0.9348\times0.0652=0.1219$ eV; the computed rise is 0.1074 eV. For $\zeta=1.5$ the rise is 0.2269 eV.

The atom, its self-interaction error and $U$ are the same in all three cases, yet the added energy varies by a factor of more than fifty. The Hubbard term $\frac U2w(1-w)$ measures how far the occupation of the projector is from 0 or 1, not $E_{\rm H}+E_{\rm xc}$. It is largest at $w=\tfrac12$ and becomes small again for a projector that hardly overlaps with the orbital.

The eigenvalue shift also departs from $-U/2=-2$ eV: it is $-1.8950$, $-1.9489$ and $-1.1073$ eV for $\zeta=0.7$, 1.0 and 1.5. The direct contribution of the Hubbard potential is $\langle\psi|v_\uparrow|\psi\rangle=U(\tfrac12-n)n$, where $n$ is the final occupation. For $\zeta=1.5$, $n=0.8790$ and this gives $-1.33$ eV. The remaining $+0.23$ eV is the change in the expectation value of the LSDA Hamiltonian as the orbital and its density adapt.

## What to do in a calculation

If the quantity needed is the energy of a one-electron system, the correction must remove the self-energy itself. The Perdew–Zunger correction subtracts $E_{\rm H}+E_{\rm xc}$ evaluated for the occupied orbital. For hydrogen this leaves $\langle\psi|h|\psi\rangle$. At the LSDA orbital the error falls from 0.5804 to 0.0279 eV, and when the orbital is reoptimised the minimum is $E_{\rm exact}$.

In molecules and solids, projector occupations are generally fractional, and $E_U$ then changes total energies. As long as the projectors within each site are orthonormal, each of the two energies in a difference rises by its own amount, so the difference may go either way. A reaction energy with a free hydrogen atom as product can therefore still change. In H$_2\to2$H with the matched projector on both atoms, the atoms stay unchanged. The molecule has occupations of about 0.86 per atom and spin and is raised by roughly $0.24\,U$, which lowers the overestimated LSDA dissociation energy. The change comes from the molecule, not from a repair of the atom. Such changes can be useful when the fault to be cured is excessive fractional occupation of localised orbitals. They should be judged as the effect of a penalty on fractional occupation, which depends on the projectors chosen, and not as the removal of each electron's interaction with itself. The numerical output below lists the computed energies, eigenvalues and occupations.

## Calculated quantities

```
HYDROGEN, LSDA
Hartree energy in eV: 27.211386
exact energy: -13.6057 eV
basis error of exact energy: 0.000005 eV
LSDA total energy: -13.0253 eV
LSDA occupied eigenvalue: -7.3192 eV
Hartree self-energy E_H: 8.1192 eV
exchange-correlation E_xc: -7.5667 eV
spurious self-energy E_H+E_xc: 0.5525 eV
orbital distortion <h>-E_exact: 0.0279 eV
total-energy error: 0.5804 eV
MATCHED PROJECTOR (U, energy change, eigenvalue, its shift; eV)
U=2.0000: dE=0.00000 (abs), eps=-8.3192, shift=-1.0000
U=4.0000: dE=0.00000 (abs), eps=-9.3192, shift=-2.0000
U=8.0000: dE=0.00000 (abs), eps=-11.3192, shift=-4.0000
U=12.5730: dE=0.00000 (abs), eps=-13.6057, shift=-6.2865
U* placing eps at the exact energy: 12.5730 eV
energy error left at U*: 0.5804 eV
MISMATCHED PROJECTORS exp(-zeta r), U = 4 eV (energies in eV)
zeta=0.7: n0=0.9348, n=0.9503, E_U=0.0945, rise=0.1074, bound=0.1219, eps shift=-1.8950
zeta=1.0: n0=0.9976, n=0.9983, E_U=0.0033, rise=0.0039, bound=0.0047, eps shift=-1.9489
zeta=1.5: n0=0.8595, n=0.8790, E_U=0.2127, rise=0.2269, bound=0.2416, eps shift=-1.1073
FRACTIONAL OCCUPATION, matched projector (energies in eV)
U=0: E(1/2)=-7.8734, E(1/2)-E(1)/2=-1.3607
U=0: E(1)=-13.0253, slope at f=1: -7.319, eps(1)=-7.319
U=0: integral of eps from 0 to 1: -13.025
U=4 eV: E(1/2)=-7.3734, E(1/2)-E(1)/2=-0.8608
U=4 eV: E(1)=-13.0253, slope at f=1: -9.319, eps(1)=-9.319
U=4 eV: integral of eps from 0 to 1: -13.025
rise of E(1/2) due to U: 0.4999 eV
upper limit U/8: 0.5000 eV
```
